# Transition temperature and quantum threshold of mean-field tunnelling pseudospins, derived twice

Suppose a double-well calculation for a ferroelectric has produced a tunnelling energy and a set of interaction energies. Before any simulation is cooled in search of a polar phase, one must decide whether tunnelling between the wells may be neglected, and whether a polar phase is to be expected at all. In mean-field theory one ratio, tunnelling field over total coupling, settles whether order occurs and how far tunnelling lowers the transition temperature below its classical value. A factor of two in its definition can reverse the decision. When the thermal energy far exceeds both the tunnelling field and the coupling, tunnelling may be neglected for the polarization and its static susceptibility, whatever their ratio. The heat capacity is different: in that limit the two-state contribution per unit is about $k\,(\Omega^2+\frac12\sum_jJ_{ij}^2)/(kT)^2$, so tunnelling may be dropped from it only when $\Omega^2\ll\frac12\sum_jJ_{ij}^2$. These statements concern only the choice between the two wells: the motion of an ion within each well can remain quantum mechanical at the same temperature.

## Model and conventions

Each unit $i$ has two wells, labelled by the eigenvalues $\pm1$ of the Pauli matrix $\sigma_i^z$. Tunnelling between them is described by $\sigma_i^x$. The Hamiltonian is

$$H=-\Omega\sum_i\sigma_i^x-\frac12\sum_{i\ne j}J_{ij}\,\sigma_i^z\sigma_j^z,\qquad \Omega>0 .$$

The factor $\frac12$ compensates for counting each pair twice. Both $\Omega$ and $J_{ij}$ are energies, and an isolated unit has level splitting $2\Omega$.

Every site has the same total coupling $J=\sum_jJ_{ij}>0$, so the uniform vector is an eigenvector of the symmetric matrix $J_{ij}$ with eigenvalue $J$. This is assumed to be the largest eigenvalue, as it is when all $J_{ij}\ge0$. Otherwise a modulated or antipolar pattern would compete with uniform order.

The mean-field result is

$$\boxed{\tanh\frac{\Omega}{kT_c}=\frac{\Omega}{J}\quad(\Omega<J),\qquad\text{no order at any }T\text{ if }\Omega\ge J.}$$

With spin-½ operators $S=\sigma/2$ and $H=-\Omega'\sum S_i^x-\frac12\sum J'_{ij}S_i^zS_j^z$, matching terms gives $\Omega'=2\Omega$ and $J'=4J$. The condition becomes $\tanh(\Omega'/2kT_c)=2\Omega'/J'$, with threshold $\Omega'=J'/2$. If $\Omega=12$ meV and $J=10$ meV, then $\Omega'/J'=0.6$. Inserted into the Pauli formula by mistake, this ratio would predict a transition where mean-field theory has none.

## First derivation: minimizing the free energy

For any trial density matrix $\rho$, the quantity $\mathrm{Tr}\,\rho H+kT\,\mathrm{Tr}\,\rho\ln\rho$ is an upper bound on the free energy. Mean-field theory minimizes it over products of single-site matrices

$$\rho_i=\tfrac12(1+x_i\sigma^x+y_i\sigma^y+z_i\sigma^z),\qquad r_i^2=x_i^2+y_i^2+z_i^2\le1 .$$

Here $x_i,y_i,z_i$ are the averages of the Pauli matrices, and $z_i$ measures the polarization. The eigenvalues of $\rho_i$ are $(1\pm r_i)/2$, so the entropy in units of $k$ is

$$S(r)=-\frac{1+r}{2}\ln\frac{1+r}{2}-\frac{1-r}{2}\ln\frac{1-r}{2}.$$

On differentiation the constants $\mp\frac12$ cancel, leaving

$$S'(r)=-\frac12\ln\frac{1+r}{1-r}=-\operatorname{artanh}r .$$

In a product state $\langle\sigma_i^z\sigma_j^z\rangle=z_iz_j$. Since $J$ is the largest eigenvalue, $\sum_{ij}J_{ij}z_iz_j\le J\sum_iz_i^2$, with equality for uniform $z_i$. The trial free energy is therefore at least a sum of single-site terms, and a uniform state attains the bound. At fixed $r$ and $z$, the tunnelling energy is lowest when $y=0$ and $x\ge0$. It remains to minimize

$$f=-\Omega x-\tfrac12Jz^2-kT\,S(r),\qquad z^2=r^2-x^2 .$$

First hold $r$ fixed. Substituting for $z^2$ and completing the square gives

$$f=\tfrac12J\left(x-\frac{\Omega}{J}\right)^2-\frac{\Omega^2}{2J}-\tfrac12Jr^2-kT\,S(r).$$

Let $u=\Omega/J$. The best $x$ is $u$ if the Bloch vector is long enough to reach it, and $r$ otherwise:

$$x=\min(u,r).$$

A state with $r\le u$ has $x=r$ and $z=0$. A state with $r>u$ has $z^2=r^2-u^2>0$. Order thus requires a Bloch vector longer than $\Omega/J$.

The reduced function $g(r)$ is $-\Omega r-kTS$ for $r\le u$ and $-\Omega^2/2J-\frac12Jr^2-kTS$ for $r\ge u$. The two forms agree at $r=u$, and

$$g'(r)=kT\operatorname{artanh}r-\max(\Omega,Jr).$$

For $r<u$ this is $kT\operatorname{artanh}r-\Omega$, which rises steadily from $-\Omega$. For $r>u$ it is

$$g'(r)=r\left[kT\,\frac{\operatorname{artanh}r}{r}-J\right].$$

The bracket also rises steadily, because $\operatorname{artanh}(r)/r=1+r^2/3+r^4/5+\dots$, and it diverges as $r\to1$. Hence $g'$ changes sign once and $g$ has a single minimum. For $u<1$, its position relative to $u$ follows from the sign of

$$g'(u)=kT\operatorname{artanh}\frac{\Omega}{J}-\Omega .$$

If this is positive, the minimum lies below $u$ and there is no order. If it is negative, the minimum lies above $u$ and there is order. The boundary is

$$kT_c=\frac{\Omega}{\operatorname{artanh}(\Omega/J)},$$

which is the stated equation. The two phases are

$$T\ge T_c:\quad x=\tanh\frac{\Omega}{kT},\quad z=0;$$

$$T<T_c:\quad x=\frac{\Omega}{J},\quad r=\tanh\frac{Jr}{kT},\quad z^2=r^2-\frac{\Omega^2}{J^2}.$$

As $T\to T_c$ from below, $r\to u$ and $z\to0$, so the transition is continuous. Nothing was expanded in small $z$, and the minimum is global among product states.

If $u\ge1$, no permitted Bloch vector is longer than $u$, and $z=0$ at every temperature. At $T=0$ the state is pure, $r=1$, and

$$z(0)=\sqrt{1-\Omega^2/J^2}\qquad(\Omega<J).$$

This vanishes at $\Omega=J$. The suppression is not thermal: a unit pointing fully along $x$ is an equal superposition of both wells, and has no polarization even in its ground state.

## Second derivation: instability of the paraelectric phase

Now start from the disordered phase and ask when it can no longer restore itself. Add a weak field term $-h\sum_i\sigma_i^z$. Replacing the neighbours of site $i$ by their averages gives the local field $\sum_jJ_{ij}z_j=Jz$; the factor $\frac12$ has gone because site $i$ appears in both orders in the double sum. The single-site Hamiltonian is

$$H_1=-\Omega\sigma^x-B\sigma^z,\qquad B=Jz+h .$$

Its levels are $\mp b$ with $b=\sqrt{\Omega^2+B^2}$. The thermal Bloch vector lies along $(\Omega,0,B)$ with length $\tanh(b/kT)$, so

$$z=\frac{B}{b}\tanh\frac{b}{kT}.$$

Because $b$ differs from $\Omega$ only at order $B^2$, the linear response is

$$z=\chi_0B,\qquad \chi_0=\frac{1}{\Omega}\tanh\frac{\Omega}{kT}.$$

Putting $B=Jz+h$ gives $z(1-J\chi_0)=\chi_0h$, and therefore

$$\chi=\frac{z}{h}=\frac{\chi_0}{1-J\chi_0}=\frac{1}{\Omega\coth(\Omega/kT)-J}.$$

The response diverges when $J\chi_0=1$, that is, when $\tanh(\Omega/kT_c)=\Omega/J$. A pattern belonging to another eigenvalue $\lambda$ of $J_{ij}$ would require $\lambda\chi_0=1$. On cooling $\chi_0$ grows, so the largest eigenvalue, $J$, becomes unstable first.

The threshold has a direct reading here. A classical two-state unit has $\chi_0=1/kT$, which grows without limit on cooling, so any positive $J$ eventually causes order. With tunnelling, $\chi_0$ stays below $1/\Omega$ at every $T>0$. If $\Omega>J$, the loop gain $J\chi_0$ never reaches one, and $\chi$ levels off at

$$\chi(T\to0)=\frac{1}{\Omega-J}.$$

This is the plateau of a quantum paraelectric in the present model. At $\Omega=J$, the identity $\coth a-1=2/(e^{2a}-1)$ gives $\chi^{-1}=2\Omega/(e^{2\Omega/kT}-1)$, which reaches zero only at $T=0$.

### The soft mode

The same instability appears in the dynamics. From $i\hbar\,\dot\sigma=[\sigma,H_1]$ with $h=0$, and the commutator $[\sigma^x,\sigma^y]=2i\sigma^z$ with its cyclic partners, the averages obey

$$\dot x=\frac{2}{\hbar}Jzy,\qquad \dot y=\frac{2}{\hbar}(\Omega-Jx)z,\qquad \dot z=-\frac{2}{\hbar}\Omega y .$$

In the paraelectric phase $y=z=0$ and $x=x_0=\tanh(\Omega/kT)$. To first order $x$ stays constant. Differentiating the last equation and inserting the second gives $\ddot z=-\omega^2z$, with

$$(\hbar\omega)^2=4\Omega\left(\Omega-J\tanh\frac{\Omega}{kT}\right).$$

The mode softens to zero at $T_c$. Below $T_c$ the paraelectric state would have $\omega^2<0$, so a small polarization would grow. About the ordered state $x_0=\Omega/J$, $z_0>0$, the coefficient $\Omega-Jx_0$ vanishes. The linear equations for the deviations are $\delta\dot x=(2/\hbar)Jz_0\,\delta y$ and $\delta\dot y=-(2/\hbar)Jz_0\,\delta x$, so $\hbar\omega=2Jz_0$. For $\Omega>J$ a gap $2\sqrt{\Omega(\Omega-J)}$ remains at $T=0$. These equations contain no damping.

## Two limits

For weak tunnelling, $\operatorname{artanh}u=u+u^3/3+\dots$, so

$$kT_c=\frac{Ju}{\operatorname{artanh}u}\approx J\left(1-\frac{\Omega^2}{3J^2}\right).$$

The first correction is quadratic. At $\Omega/J=0.2$ this law gives $kT_c/J=0.9867$, against $0.9865$ from the full condition.

Near threshold, write $\operatorname{artanh}u=\frac12\ln[(1+u)/(1-u)]$ and set $1+u\to2$ there and $u\to1$ in the numerator of $kT_c=Ju/\operatorname{artanh}u$:

$$kT_c\approx\frac{2J}{\ln[2J/(J-\Omega)]}.$$

Because the dependence is logarithmic, $T_c$ stays sizeable until very close to threshold and then drops steeply. At $\Omega/J=0.999$ the law gives $kT_c/J=0.2631$, against $0.2629$ from the full condition. A calculated $\Omega/J$ near one therefore gives a poorly determined $T_c$.

## A worked case

Take round parameters, $J=10$ meV and $\Omega=8$ meV. Then $\Omega/J=0.8$ and

$$\operatorname{artanh}0.8=\tfrac12\ln\frac{1.8}{0.2}=1.0986,\qquad kT_c=\frac{8}{1.0986}=7.282\ \text{meV}.$$

Dividing by $k=0.086173$ meV/K gives $T_c=84.5$ K. At the same $J$ without tunnelling, $T_c=J/k=116.0$ K, so tunnelling lowers it by 27% of the classical value. Raising $\Omega/J$ to 0.9, 0.99 and 0.999 at fixed $J$ gives 70.9, 43.4 and 30.5 K.

At 60 K the ordered state has $x=0.800$ and $z=0.514$, so the mode energy is $2\times10\times0.514\approx10.3$ meV. At 120 K, $x=0.649$ and $z=0$, and

$$\hbar\omega=2\sqrt{8\,(8-10\times0.649)}\approx6.95\ \text{meV}.$$

At 84 and 85 K, about half a kelvin below and above $T_c$, the mode energies are 1.721 and 0.862 meV. Their squares differ by a factor of about 4, which follows from the formulas. Let $a=\operatorname{artanh}u$ and $t=|T-T_c|/T_c$. Above $T_c$, $x_0\approx u-(1-u^2)at$, so $(\hbar\omega)^2\approx4J^2u(1-u^2)at$. Below $T_c$, expanding $\operatorname{artanh}(r)/r=J/kT$ about $r=u$ gives

$$r-u\approx\frac{at}{1/(1-u^2)-a/u},\qquad(\hbar\omega)^2=4J^2z^2\approx8J^2u(r-u).$$

At equal, small $t$ the ratio of squares is therefore $2/[1-(1-u^2)a/u]$, or 3.96 at $u=0.8$.

Now keep $J=10$ meV and raise $\Omega$ to 12 meV. The susceptibility is 0.101, 0.279, 0.478 and 0.500 per meV at 200, 100, 50 and 5 K. It has reached the plateau $1/(12-10)=0.5$ per meV, and no transition occurs.

## What each derivation assumes

Both derivations neglect correlations between sites. They differ in what they establish.

The free-energy route needs the entropy and a comparison of all product states. In return it proves that the transition is continuous and that no distant ordered state is lower. It says nothing about dynamics.

The response route needs only the paraelectric state and its linear reaction. It gives the susceptibility and the soft mode, but it locates a loss of local stability. That is the transition temperature only if the transition is continuous, which the first derivation supplies for this Hamiltonian.

The distinction matters once the model is extended. Add a term $-\frac14Kz^4$ to $f$, as a higher-order coupling might. Its field on a site is $Kz^3$, which has no linear part, so the second derivation still gives the threshold $\Omega=J$. At $T=0$, however, the unpolarized state has $f=-\Omega$ and the fully polarized one has $f=-\frac12J-\frac14K$. For $K>4\Omega-2J$ the fully polarized state is lower, even when $\Omega>J$ and the paraelectric phase is locally stable. This condition is sufficient but not necessary: tilting the fully polarized state towards $x$ lowers its energy further, so a partly polarized state wins already at smaller $K$. The difference can be large. For $J=10$ and $\Omega=12$ meV, the state with $x=0.6$ and $z=0.8$ lies below the unpolarized one once $K>15.6$ meV, whereas the condition above requires $K>28$ meV. The free energy must then be minimized afresh.

The neglect of correlations can be examined in its most favourable case, equal couplings $J_{ij}=J/N$ between all pairs, where each unit feels an average over many others. Let $M=N^{-1}\sum_i\sigma_i^z$. For large $N$ the ratio $\langle M^2\rangle^2/\langle M^4\rangle$ tends to 1 in the ordered phase, where $M$ is sharply $\pm z$, and to $1/3$ in the disordered phase, where $M$ is Gaussian. Curves for different $N$ therefore cross near $T_c$. Diagonalizing the many-body Hamiltonian for $\Omega=8$ meV gives crossings at 83.0 K for $N=80$ and 160, and at 83.8 K for $N=160$ and 320. These lie 1.7% and 0.8% below the mean-field 84.5 K, and the discrepancy shrinks with size. Its value at finite $N$ depends on the normalization: the total coupling here is $J(N-1)/N$, and with $J_{ij}=J/(N-1)$ the crossings lie 3.3% and 1.6% low. For $\Omega=12$ meV and $N=2000$ the lowest excitation is 9.83 meV, against the mean-field gap of 9.80 meV. For $\Omega=8$ meV it is below $10^{-6}$ meV, as expected for two nearly degenerate states of opposite polarization.

Short-range coupling is less forgiving. For a chain with nearest-neighbour coupling $J_1$, the total is $J=2J_1$. Define new Pauli operators on the bonds by $\tau^x_{i+1/2}=\sigma^z_i\sigma^z_{i+1}$ and $\tau^z_{i-1/2}\tau^z_{i+1/2}=\sigma^x_i$. Apart from the chain ends, the Hamiltonian keeps its form with $\Omega$ and $J_1$ exchanged. If there is a single zero-temperature transition, it must lie at $\Omega=J_1=J/2$, half the mean-field threshold.

## Relation to real ferroelectrics

The model is closest to hydrogen-bonded ferroelectrics such as KH₂PO₄, where each proton has two sites along its bond and $z$ describes the proton order. The polarization itself comes largely from heavier ions displaced with that order. The transition of KH₂PO₄ lies at roughly 120 K and rises to above 200 K on deuteration. At ambient pressure it is weakly first order, which the mean-field solution of the Hamiltonian above cannot produce. A smaller $\Omega$ for the heavier nucleus acts in that direction, but deuteration also alters the bond geometry, and hence $J$, so the whole shift cannot be assigned to tunnelling. The example's $J$ gives a temperature of the right order; its $\Omega/J=0.8$ was chosen near threshold to make the effect large and is not an estimate for this crystal. SrTiO₃ does show a low-temperature permittivity plateau, but its soft mode is a lattice vibration rather than hopping between two deep wells, so the present formula is at most a qualitative guide. In real crystals the assumption of uncorrelated sites fails. For nearest-neighbour coupling on a simple cubic lattice, numerical studies of this Hamiltonian place the threshold roughly 14% below $\Omega=J$; the constraints on proton arrangements in KH₂PO₄ introduce further correlations, whose effect is not estimated here. A computed ratio just below one is therefore no evidence for a polar phase. A ratio well above one argues against a continuous transition, provided that the two-state description holds and uniform order is the leading instability.

The remaining values are in the numerical output.

## Numbers as computed

```
Coupling J = 10.0 meV
Tunnelling field, ordering case = 8.0 meV
Tunnelling field, suppressed case = 12.0 meV
Boltzmann constant = 0.086173 meV/K
Classical Tc (Omega = 0) = 116.05 K
Omega/J = 0.200: kTc/J = 0.98652, Tc = 114.48 K
Omega/J = 0.500: kTc/J = 0.91024, Tc = 105.63 K
Omega/J = 0.800: kTc/J = 0.72819, Tc = 84.50 K
Omega/J = 0.900: kTc/J = 0.61132, Tc = 70.94 K
Omega/J = 0.990: kTc/J = 0.37406, Tc = 43.41 K
Omega/J = 0.999: kTc/J = 0.26288, Tc = 30.51 K
Omega/J = 1.001: largest loop gain = 0.99900
Omega/J = 1.200: largest loop gain = 0.83333
Weak-tunnelling law at Omega/J = 0.2: kTc/J = 0.98667
Near-threshold law at Omega/J = 0.999: kTc/J = 0.26313
artanh(Omega/J) for Omega = 8 meV = 1.09861
kTc for Omega = 8 meV = 7.2819 meV
Tc for Omega = 8 meV = 84.50 K
Tc / classical Tc = 0.7282
Omega = 8 meV, T = 5 K: x = 0.8000, z = 0.6000, mode = 12.000 meV
Omega = 8 meV, T = 60 K: x = 0.8000, z = 0.5136, mode = 10.272 meV
Omega = 8 meV, T = 84 K: x = 0.8000, z = 0.0861, mode = 1.721 meV
Omega = 8 meV, T = 85 K: x = 0.7977, z = 0.0000, mode = 0.862 meV
Omega = 8 meV, T = 120 K: x = 0.6490, z = 0.0000, mode = 6.950 meV
Zero-temperature order z for Omega = 8 meV = 0.6000
Omega = 8 meV, T = 90 K: chi = 3.0390 per meV
Omega = 8 meV, T = 120 K: chi = 0.4299 per meV
Omega = 12 meV, T = 5 K: chi = 0.5000 per meV
Omega = 12 meV, T = 50 K: chi = 0.4781 per meV
Omega = 12 meV, T = 100 K: chi = 0.2794 per meV
Omega = 12 meV, T = 200 K: chi = 0.1007 per meV
Plateau 1/(Omega - J) for Omega = 12 meV = 0.5000 per meV
Many-body crossing, N = 80 and 160: T = 83.03 K
Many-body crossing, N = 160 and 320: T = 83.83 K
Many-body gap below 1e-6 meV, N = 2000, Omega = 8 meV: True
Many-body gap, N = 2000, Omega = 12 meV = 9.8329 meV
Mean-field gap, Omega = 12 meV = 9.7980 meV
```
